# Testing a Radial Dirac Solver with the Coulomb Levels at Z = 80: a program that tests the result

```python
"""Test of a radial Dirac solver against Sommerfeld's formula.

Result under test, for V(r) = -Z/r in Hartree atomic units:
    energy = c^2 * (1/sqrt(1 + (zeta/N)^2) - 1),
    zeta = Z/c,  N = n - |kappa| + gamma,  gamma = sqrt(kappa^2 - zeta^2).
The energy excludes the rest energy; c is the speed of light, n the principal
quantum number, kappa the Dirac angular quantum number (-1: s1/2, +1: p1/2,
-2: p3/2, +2: d3/2, -3: d5/2).  P and Q are the large and small radial parts:
    P' = -kappa P/r + (2c + (energy - V)/c) Q
    Q' =  kappa Q/r - ((energy - V)/c) P
The solver finds the levels by shooting and never uses Sommerfeld's formula.
"""
import numpy as np
from scipy.constants import fine_structure, physical_constants
from scipy.optimize import brentq

Z = 80
C = 1.0 / fine_structure
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
R_START = 1e-6 / Z
R_MATCH = 3.0 / Z
STEPS = 4000
COARSE_STEPS = 100
SCREENING = 1.0


def sommerfeld(n, kappa, light=C):
    zeta = Z / light
    big_n = n - abs(kappa) + np.sqrt(kappa**2 - zeta**2)
    return light**2 * (1 / np.sqrt(1 + (zeta / big_n)**2) - 1)


def coulomb(r):
    return -Z / r


def screened(r):
    return -(1 + (Z - 1) * np.exp(-SCREENING * r)) / r


def propagate(x, start, energy, kappa, potential, light):
    """Runge-Kutta integration in x = ln r; returns a unit vector (P, Q)."""
    h = x[1] - x[0]

    def matrix(points):
        r = np.exp(points)
        kinetic = (energy - potential(r)) / light
        a = np.empty((len(r), 2, 2))
        a[:, 0, 0] = -kappa
        a[:, 0, 1] = r * (2 * light + kinetic)
        a[:, 1, 0] = -r * kinetic
        a[:, 1, 1] = kappa
        return a

    one = np.eye(2)
    k1 = matrix(x[:-1])
    middle = matrix(x[:-1] + h / 2)
    k2 = middle @ (one + h / 2 * k1)
    k3 = middle @ (one + h / 2 * k2)
    k4 = matrix(x[1:]) @ (one + h * k3)
    step = one + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    p, q = start
    for m00, m01, m10, m11 in step.reshape(-1, 4).tolist():
        p, q = m00 * p + m01 * q, m10 * p + m11 * q
    size = np.hypot(p, q)
    return p / size, q / size


def mismatch(energy, kappa, potential, light, steps):
    """Determinant of outward and inward solutions at the matching radius."""
    zeta = Z / light
    gamma = np.sqrt(kappa**2 - zeta**2)
    ratio = -zeta / (gamma - kappa) if kappa < 0 else (gamma + kappa) / zeta
    decay = np.sqrt(-2 * energy - (energy / light)**2)
    x_out = np.linspace(np.log(R_START), np.log(R_MATCH), steps + 1)
    x_in = np.linspace(np.log(40 / decay), np.log(R_MATCH), steps // 2 + 1)
    tail = -decay / (2 * light + energy / light)
    p_out, q_out = propagate(x_out, (1.0, ratio), energy, kappa,
                             potential, light)
    p_in, q_in = propagate(x_in, (1.0, tail), energy, kappa, potential, light)
    return p_out * q_in - q_out * p_in


def levels(kappa, potential=coulomb, light=C, steps=STEPS):
    """All levels between -Z^2 and -Z^2/25, lowest first."""
    scan = -np.geomspace(Z**2, Z**2 / 25, 40)
    args = (kappa, potential, light, steps)
    values = [mismatch(e, *args) for e in scan]
    return [brentq(mismatch, scan[i], scan[i + 1], args=args,
                   xtol=1e-10, rtol=1e-14)
            for i in range(len(scan) - 1) if values[i] * values[i + 1] < 0]


def series(energy, kappa, last):
    """Power series of exp(decay*r) r^(-gamma) (P, Q) up to order last.

    Returns last * a_last/a_(last-1) and the relative size of the source
    that drives the next order (zero when the series terminates)."""
    zeta = Z / C
    gamma = np.sqrt(kappa**2 - zeta**2)
    decay = np.sqrt(-2 * energy - (energy / C)**2)
    upper = 2 * C + energy / C
    a, b = 1.0, (gamma + kappa) / zeta
    growth = np.nan
    for k in range(1, last + 1):
        s1 = decay * a + upper * b
        s2 = decay * b - energy / C * a
        plus, minus = k + gamma + kappa, k + gamma - kappa
        det = plus * minus + zeta**2
        a_new = (s1 * minus + zeta * s2) / det
        b_new = (plus * s2 - zeta * s1) / det
        if k == last:
            growth = k * a_new / a
        size = abs(a_new) + abs(b_new)
        a, b = a_new / size, b_new / size
    source = abs(decay * a + upper * b)
    return growth, source / (decay * abs(a) + upper * abs(b))


# Angular reduction: sigma.p (g chi_kappa) = i (g' + (kappa+1) g/r) chi_-kappa
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def spinor(kappa, point):
    r = np.linalg.norm(point)
    top = 1.0 if abs(kappa) == 1 else (point[0] + 1j * point[1]) / r
    base = np.array([top, 0], dtype=complex)
    if kappa < 0:
        return base
    return -np.tensordot(point / r, PAULI, axes=1) @ base


def radial_trial(r):
    return r**1.3 * np.exp(-0.7 * r)


point = np.array([0.6, -0.5, 0.8])
radius = np.linalg.norm(point)
angular_error = 0.0
for kappa in (-1, 1, -2, 2):
    left = np.zeros(2, dtype=complex)
    delta = 1e-4
    for axis in range(3):
        shift = delta * np.eye(3)[axis]
        forward, backward = point + shift, point - shift
        slope = (radial_trial(np.linalg.norm(forward)) * spinor(kappa, forward)
                 - radial_trial(np.linalg.norm(backward))
                 * spinor(kappa, backward)) / (2 * delta)
        left += -1j * PAULI[axis] @ slope
    g = radial_trial(radius)
    g_slope = g * (1.3 / radius - 0.7)
    right = 1j * (g_slope + (kappa + 1) * g / radius) * spinor(-kappa, point)
    angular_error = max(angular_error, np.max(np.abs(left - right)))
assert angular_error < 1e-6

# Solver levels against the formula, including the number of levels
names = {-1: ["1s1/2", "2s1/2", "3s1/2"], 1: ["2p1/2", "3p1/2"],
         -2: ["2p3/2", "3p3/2"], 2: ["3d3/2"], -3: ["3d5/2"]}
found, formula = {}, {}
largest_source = 0.0
for kappa, labels in names.items():
    energies = levels(kappa)
    assert len(energies) == len(labels)
    for label, energy in zip(labels, energies):
        n = int(label[0])
        found[label], formula[label] = energy, sommerfeld(n, kappa)
        assert abs(energy - formula[label]) < 1e-4
        source = series(formula[label], kappa, n - abs(kappa))[1]
        largest_source = max(largest_source, source)
assert largest_source < 1e-9
assert round(found["1s1/2"], 2) == -3532.19
degeneracy_gap = found["2s1/2"] - found["2p1/2"]
assert abs(degeneracy_gap) < 1e-4
fine_splitting = found["2p3/2"] - found["2p1/2"]
assert fine_splitting > 1.0

# The would-be 1p1/2 series does not stop; a generic series grows too fast
absent_source = series(sommerfeld(1, 1), 1, 0)[1]
assert absent_source > 0.5
trial_energy = -3000.0
trial_decay = np.sqrt(-2 * trial_energy - (trial_energy / C)**2)
growth_ratio = series(trial_energy, -1, 4000)[0] / (2 * trial_decay)
assert abs(growth_ratio - 1) < 5e-3

# Order of the method, from levels whose ratio Q/P varies with radius
step_counts = [500, 1000, 2000]
step_errors = []
for count in step_counts:
    s_levels, p_levels = levels(-1, steps=count), levels(1, steps=count)
    errors = [s_levels[1] - formula["2s1/2"], s_levels[2] - formula["3s1/2"],
              p_levels[0] - formula["2p1/2"], p_levels[1] - formula["3p1/2"]]
    step_errors.append(np.sqrt(np.mean(np.square(errors))))
error_ratio = step_errors[1] / step_errors[2]
assert 12 < error_ratio < 20

# Levels with constant Q/P match at the exact energy even on a coarse grid
constant_ratio_mismatch = max(
    abs(mismatch(sommerfeld(n, -n), -n, coulomb, C, COARSE_STEPS))
    for n in (1, 2, 3))
varying_ratio_mismatch = abs(
    mismatch(sommerfeld(2, -1), -1, coulomb, C, COARSE_STEPS))
assert constant_ratio_mismatch < 1e-10
assert varying_ratio_mismatch > 1e-7

# Nonrelativistic limit and loss of the degeneracy under screening
slow_1s = levels(-1, light=100 * C)[0]
assert abs(slow_1s + Z**2 / 2) < 0.05
screened_2s = levels(-1, potential=screened)[1]
screened_2p = levels(1, potential=screened)[0]
assert screened_2s - screened_2p < -0.1

zeta = Z / C
gamma = np.sqrt(1 - zeta**2)
print(f"nuclear charge Z: {Z}")
print(f"speed of light c: {C:.6f} a.u.")
print(f"c squared: {C**2:.4f} Hartree")
print(f"zeta = Z/c: {zeta:.6f}")
print(f"gamma for |kappa| = 1: {gamma:.6f}")
print(f"N for n = 2, |kappa| = 1: {1 + gamma:.6f}")
print(f"starting radius: {R_START:.3e} bohr")
print(f"matching radius: {R_MATCH:.4f} bohr")
print(f"outward steps: {STEPS}, inward steps: {STEPS // 2}")
print(f"outward step in ln r: {np.log(R_MATCH / R_START) / STEPS:.6f}")
print("level: solver, formula, solver minus formula (Hartree)")
for label in found:
    print(f"{label}: {found[label]:.6f}, {formula[label]:.6f}, "
          f"{found[label] - formula[label]:.1e}")
print(f"1s1/2 solver energy: {found['1s1/2'] * HARTREE_EV / 1000:.3f} keV")
print(f"solver 2s1/2 minus 2p1/2: {degeneracy_gap:.1e} Hartree")
print(f"solver 2p3/2 minus 2p1/2: {fine_splitting:.4f} Hartree")
print("rms error of 2s1/2, 3s1/2, 2p1/2, 3p1/2:")
for count, error in zip(step_counts, step_errors):
    print(f"with {count} outward steps: {error:.3e} Hartree")
print(f"rms error ratio, 1000 to 2000 steps: {error_ratio:.2f}")
print(f"coarse grid, outward steps: {COARSE_STEPS}")
print(f"coarse |D|, largest of 1s, 2p3/2, 3d5/2: "
      f"{constant_ratio_mismatch:.1e}")
print(f"coarse |D| for 2s1/2: {varying_ratio_mismatch:.1e}")
print(f"nonrelativistic 1s, -Z^2/2: {-Z**2 / 2:.2f} Hartree")
print(f"solver 1s with c raised 100 times: {slow_1s:.4f} Hartree")
print(f"relativistic lowering of 1s: {-Z**2/2 - found['1s1/2']:.2f} Hartree")
print(f"formula 1s with c = 137: {sommerfeld(1, -1, 137.0):.4f} Hartree")
print(f"screening parameter a: {SCREENING:.1f} per bohr")
print(f"screened 2s1/2: {screened_2s:.4f} Hartree")
print(f"screened 2p1/2: {screened_2p:.4f} Hartree")
print(f"screened 2s1/2 minus 2p1/2: {screened_2s - screened_2p:.4f} Hartree")
print(f"largest relative series remainder: {largest_source:.1e}")
print(f"relative remainder for absent 1p1/2: {absent_source:.3f}")
print(f"series growth over 2*lambda at k = 4000: {growth_ratio:.5f}")
print(f"largest error of angular identity: {angular_error:.1e}")
print("done: every assertion held")
```

Printed output:

```
nuclear charge Z: 80
speed of light c: 137.035999 a.u.
c squared: 18778.8651 Hartree
zeta = Z/c: 0.583788
gamma for |kappa| = 1: 0.811906
N for n = 2, |kappa| = 1: 1.811906
starting radius: 1.250e-08 bohr
matching radius: 0.0375 bohr
outward steps: 4000, inward steps: 2000
outward step in ln r: 0.003729
level: solver, formula, solver minus formula (Hartree)
1s1/2: -3532.192093, -3532.192093, -3.2e-12
2s1/2: -904.847783, -904.847783, 2.0e-09
3s1/2: -392.083687, -392.083687, 2.6e-09
2p1/2: -904.847783, -904.847783, 2.0e-09
3p1/2: -392.083687, -392.083687, 2.6e-09
2p3/2: -817.807495, -817.807495, -1.0e-12
3p3/2: -366.142710, -366.142710, 7.5e-10
3d3/2: -366.142710, -366.142710, 7.5e-10
3d5/2: -358.986848, -358.986848, 7.4e-13
1s1/2 solver energy: -96.116 keV
solver 2s1/2 minus 2p1/2: 1.3e-11 Hartree
solver 2p3/2 minus 2p1/2: 87.0403 Hartree
rms error of 2s1/2, 3s1/2, 2p1/2, 3p1/2:
with 500 outward steps: 9.676e-06 Hartree
with 1000 outward steps: 6.054e-07 Hartree
with 2000 outward steps: 3.782e-08 Hartree
rms error ratio, 1000 to 2000 steps: 16.01
coarse grid, outward steps: 100
coarse |D|, largest of 1s, 2p3/2, 3d5/2: 7.4e-15
coarse |D| for 2s1/2: 4.1e-06
nonrelativistic 1s, -Z^2/2: -3200.00 Hartree
solver 1s with c raised 100 times: -3200.0273 Hartree
relativistic lowering of 1s: 332.19 Hartree
formula 1s with c = 137: -3532.4072 Hartree
screening parameter a: 1.0 per bohr
screened 2s1/2: -828.3510 Hartree
screened 2p1/2: -827.8778 Hartree
screened 2s1/2 minus 2p1/2: -0.4732 Hartree
largest relative series remainder: 4.4e-15
relative remainder for absent 1p1/2: 1.000
series growth over 2*lambda at k = 4000: 0.99957
largest error of angular identity: 2.9e-09
done: every assertion held
```
